# Soft-photon spectrum of orthopositronium from E1 and M1 emission: a program that tests the result

```python
"""Soft-photon spectrum of orthopositronium (o-Ps -> 3 photons, one soft).

Result under test, with x = (soft photon energy)/(m c^2):
  dGamma/dx = (m c^2 alpha^6 / (3 pi hbar)) x [ |a_m|^2 + (7/3) a_e^2 ]
  a_m = w/(w - D - i G/2): M1 through parapositronium (p-Ps),
        D = (7/12) alpha^4 hyperfine splitting, G = alpha^5/2 p-Ps width
  a_e = 1 - 2/(b^2-1) * Int_1^b ((b-s)/(b-1))^(1-1/b) ((b+s)/(b+1))^(1+1/b) ds,
        E1 through virtual P states, b = sqrt(1 + 4 w/alpha^2)
Inside the program energies and rates are in units m = hbar = c = 1.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import hyp2f1

alpha = const.fine_structure
mc2_eV = const.m_e * const.c**2 / const.e
rate_unit = const.m_e * const.c**2 / const.hbar      # 1/s
psi0_sq = alpha**3 / (8 * np.pi)                     # |psi(0)|^2 of the ground state

# ---------- Dirac algebra ----------
I2 = np.eye(2, dtype=complex)
Z2 = np.zeros((2, 2), dtype=complex)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)
g0 = np.block([[I2, Z2], [Z2, -I2]])
gam = np.array([np.block([[Z2, s], [-s, Z2]]) for s in sig])
I4 = np.eye(4)


def slash(a):
    return a[0] * g0 - np.tensordot(a[1:], gam, axes=1)


def propagator(q):
    return (slash(q) + I4) / (q[0]**2 - q[1:] @ q[1:] - 1)


def spinors(p):
    """Electron spinors for momentum p and positron spinors for momentum -p."""
    energy = np.sqrt(1 + p @ p)
    small = np.tensordot(p, sig, axes=1) / (energy + 1)
    norm = np.sqrt((energy + 1) / (2 * energy))
    return norm * np.vstack([I2, small]), norm * np.vstack([-small, I2])


def pol4(e):
    return slash(np.concatenate([[0.0], e]))


def two_photon(p, n, e1, e2):
    """2x2 spin matrix of the tree amplitude, charges removed."""
    u, v = spinors(p)
    energy = np.sqrt(1 + p @ p)
    p4 = np.concatenate([[energy], p])
    k1 = energy * np.concatenate([[1.0], n])
    k2 = energy * np.concatenate([[1.0], -n])
    core = (pol4(e2) @ propagator(p4 - k1) @ pol4(e1)
            + pol4(e1) @ propagator(p4 - k2) @ pol4(e2))
    return v.conj().T @ g0 @ core @ u


# ---------- two-photon annihilation: S wave and P wave ----------
n = np.array([2.0, -1.0, 2.0]) / 3
ea = np.array([1.0, 2.0, 0.0]) / np.sqrt(5)
eb = np.cross(n, ea)
h = 1e-4
sum_tau, sum_S, sum_J0, width_sum = 0.0, 0.0, 0.0, 0.0
interference = np.zeros((3, 3), dtype=complex)
for e1, e2 in itertools.product([ea, eb], repeat=2):
    X0 = two_photon(np.zeros(3), n, e1, e2)
    tau = n @ np.cross(e1, e2)
    assert np.allclose(X0, 1j * tau * I2, atol=1e-12)
    S = np.zeros((3, 3), dtype=complex)
    for i in range(3):
        dp = h * np.eye(3)[i]
        D = (two_photon(dp, n, e1, e2) - two_photon(-dp, n, e1, e2)) / (2 * h)
        assert abs(np.trace(D)) < 1e-6               # no singlet P-wave annihilation
        S[i] = [-0.5 * np.trace(D @ s) for s in sig]
    S_formula = np.outer(e1, e2) + np.outer(e2, e1) + (e1 @ e2) * np.outer(n, n)
    assert np.allclose(S, S_formula, atol=1e-6)
    assert np.allclose(S, S.T, atol=1e-6)            # triplet P, J = 1 is absent
    sum_tau += abs(np.trace(X0) / 2)**2
    sum_S += np.sum(abs(S)**2)
    sum_J0 += abs(np.trace(S))**2 / 3
    width_sum += abs(np.trace(X0) / np.sqrt(2))**2
    interference += np.trace(X0) / 2 * S.conj()
assert np.max(abs(interference)) < 1e-6
# two-body phase space 1/(8 pi), identical photons 1/2, charge factor (4 pi alpha)^2
width_para = psi0_sq * width_sum * (4 * np.pi * alpha)**2 / (16 * np.pi)
assert np.isclose(width_para, alpha**5 / 2, rtol=1e-10)
# soft-photon and spin averages: E1 gives (2/9) sum_S, M1 gives (2/3) sum_tau
weight_E1 = (2 / 9) * sum_S / ((2 / 3) * sum_tau)
weight_J0 = (2 / 9) * sum_J0 / ((2 / 3) * sum_tau)
weight_J2 = weight_E1 - weight_J0
assert np.isclose(weight_E1, 7 / 3, atol=1e-6)
assert np.isclose(weight_J0, 1, atol=1e-6)


# ---------- full three-photon amplitude at threshold ----------
def three_photon_sq(x1, x2):
    """|amplitude|^2 summed over polarisations, averaged over the triplet."""
    x = [x1, x2, 2 - x1 - x2]
    cos12 = (x[2]**2 - x1**2 - x2**2) / (2 * x1 * x2)
    sin12 = np.sqrt(max(0.0, 1 - cos12**2))
    k1 = x1 * np.array([1.0, 0.0, 0.0])
    k2 = x2 * np.array([cos12, sin12, 0.0])
    ks = [k1, k2, -k1 - k2]
    zhat = np.array([0.0, 0.0, 1.0])
    k4 = [np.concatenate([[e], k]) for e, k in zip(x, ks)]
    pols = [[pol4(zhat), pol4(np.cross(zhat, k / e))] for e, k in zip(x, ks)]
    p4 = np.array([1.0, 0.0, 0.0, 0.0])
    u, v = spinors(np.zeros(3))
    props = [(a, b, c, propagator(p4 - k4[a]), propagator(p4 - k4[a] - k4[b]))
             for a, b, c in itertools.permutations(range(3))]
    total = 0.0
    for choice in itertools.product(range(2), repeat=3):
        e = [pols[i][choice[i]] for i in range(3)]
        core = sum(e[c] @ s2 @ e[b] @ s1 @ e[a] for a, b, c, s1, s2 in props)
        X = v.conj().T @ g0 @ core @ u
        total += sum(abs(np.trace(X @ s) / np.sqrt(2))**2 for s in sig) / 3
    return total


def ore_powell_density(x1, x2):
    x3 = 2 - x1 - x2
    return (((1 - x1) / (x2 * x3))**2 + ((1 - x2) / (x1 * x3))**2
            + ((1 - x3) / (x1 * x2))**2)


for x1, x2 in [(0.5, 0.8), (0.9, 0.35), (0.2, 0.93)]:
    assert np.isclose(three_photon_sq(x1, x2), 16 / 3 * ore_powell_density(x1, x2), rtol=1e-9)

nodes, weights = np.polynomial.legendre.leggauss(8)
nodes, weights = (nodes + 1) / 2, weights / 2
x_soft = 1e-3
soft_coeff = sum(w * three_photon_sq(x_soft, 1 - x_soft * t)
                 for t, w in zip(nodes, weights)) / (8 * np.pi)
matched_coeff = (1 + weight_E1) / (3 * np.pi)
assert np.isclose(soft_coeff, matched_coeff, rtol=1e-2)   # corrections are of order x_soft

gx, gw = np.polynomial.legendre.leggauss(400)
gx, gw = (gx + 1) / 2, gw / 2
XX, TT = np.meshgrid(gx, gx, indexing="ij")
total_integral = np.sum(np.outer(gw, gw) * XX * ore_powell_density(XX, 1 - XX * TT))
assert np.isclose(total_integral, np.pi**2 - 9, atol=1e-4)
rate_ortho = 2 * alpha**6 / (9 * np.pi) * total_integral

# ---------- hyperfine splitting and M1 spin matrix element ----------
se = [np.kron(s, I2) for s in sig]
sp = [np.kron(I2, s) for s in sig]
mu_e = [-np.sqrt(alpha) / 2 * s for s in se]
mu_p = [np.sqrt(alpha) / 2 * s for s in sp]
mu_dot = sum(a @ b for a, b in zip(mu_e, mu_p))
contact = sum(-4 * np.pi * (mu_dot - mu_e[q] @ mu_p[q]) for q in range(3)) / 3
levels = np.linalg.eigvalsh(contact) * psi0_sq
split_contact = levels[-1] - levels[0]
u0, v0 = spinors(np.zeros(3))
current_sq = sum(abs(np.trace(v0.conj().T @ g0 @ g @ u0 @ sig[2]) / np.sqrt(2))**2 for g in gam)
k_small = 1e-3                                        # momentum of the virtual photon, to zero
orderings = (1 / (2 - k_small) - 1 / (2 + k_small)) / (2 * k_small)
split_annih = 4 * np.pi * alpha * current_sq * orderings * psi0_sq
hfs = split_contact + split_annih
assert np.isclose(hfs, 7 / 12 * alpha**4, rtol=1e-5)

singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplets = [np.array([1, 0, 0, 0]), np.array([0, 1, 1, 0]) / np.sqrt(2), np.array([0, 0, 0, 1])]
spin_sum = sum(abs(singlet @ (se[2] - sp[2]) @ t)**2 for t in triplets)
assert np.isclose(spin_sum, 4)


# ---------- E1 amplitude ----------
def a_e(w):
    b = np.sqrt(1 + 4 * w / alpha**2)
    nu = 1 / b
    return 1 - 2 * nu / ((1 + nu) * (2 - nu)) * hyp2f1(1, -1 - nu, 3 - nu, -(1 - nu) / (1 + nu))


def a_e_integral(b):
    nu = 1 / b
    val = quad(lambda s: ((b - s) / (b - 1))**(1 - nu) * ((b + s) / (b + 1))**(1 + nu),
               1, b, epsabs=1e-12, epsrel=1e-11)[0]
    return 1 - 2 * val / (b * b - 1)


def a_e_radial(b, size=120, r_max=40.0):
    """Chebyshev collocation of r f'' + 4 f' + (2 - b^2 r) f = 2 r exp(-r)."""
    j = np.arange(size + 1)
    t = np.cos(np.pi * j / size)
    c = np.where((j == 0) | (j == size), 2.0, 1.0) * (-1.0)**j
    D = np.outer(c, 1 / c) / (t[:, None] - t[None, :] + np.eye(size + 1))
    D -= np.diag(D.sum(axis=1))
    D *= 2 / r_max
    r = (t + 1) * r_max / 2
    A = r[:, None] * (D @ D) + 4 * D + np.diag(2 - b * b * r)
    rhs = 2 * r * np.exp(-r)
    A[0], rhs[0] = 0.0, 0.0
    A[0, 0] = 1.0                                     # f vanishes at r_max
    return -(b * b - 1) / 2 * np.linalg.solve(A, rhs)[-1]


radial_error = 0.0
for y in [0.01, 0.1, 1.0, 5.0]:
    b = np.sqrt(1 + 4 * y)
    exact = a_e(y * alpha**2)
    assert np.isclose(exact, a_e_integral(b), atol=1e-8)
    radial_error = max(radial_error, abs(exact - a_e_radial(b)))
assert radial_error < 1e-5
low_slope = a_e(1e-5 * alpha**2) / 1e-5
assert np.isclose(low_slope, 2, rtol=1e-3)
b_large = 1e3
high_slope = (1 - a_e((b_large**2 - 1) * alpha**2 / 4)) * b_large
assert np.isclose(high_slope, 4 / 3, rtol=1e-2)


# ---------- complete spectrum ----------
def a_m_sq(w):
    return w * w / ((w - hfs)**2 + width_para**2 / 4)


def bracket(w):
    return a_m_sq(w) + 7 / 3 * a_e(w)**2


def spectrum(w):
    return alpha**6 / (3 * np.pi) * w * bracket(w)


# golden rule for the real transition o-Ps -> p-Ps + photon, two polarisations
line_rate = (2 * np.pi * hfs**2 / (2 * np.pi**2) * 2 * np.pi * hfs
             * alpha / 4 * 2 * spin_sum / 3)
half = 40 * width_para
peak_area = quad(lambda d: spectrum(hfs + d * width_para) * width_para,
                 -40, 40, points=[-2, 0, 2], limit=400, epsabs=0, epsrel=1e-8)[0]
assert np.isclose(peak_area, line_rate, rtol=0.02)    # finite window cuts the Lorentz tails
w_tiny = 1e-3 * hfs
power = np.log(spectrum(2 * w_tiny) / spectrum(w_tiny)) / np.log(2)
assert abs(power - 3) < 0.01

w_equal = brentq(lambda w: 7 / 3 * a_e(w)**2 - 1, 0.01 * alpha**2, 100 * alpha**2)
w_lo, w_hi = 1 / mc2_eV, alpha**2
frac_full = quad(spectrum, w_lo, w_hi, epsabs=0, epsrel=1e-9)[0] / rate_ortho
frac_linear = 10 * alpha**6 / (9 * np.pi) * (w_hi**2 - w_lo**2) / 2 / rate_ortho
assert frac_full < frac_linear

# ---------- printed numbers ----------
print(f"alpha = {alpha:.9f}")
print(f"m c^2 = {mc2_eV:.2f} eV")
print(f"m c^2 alpha^2 = {alpha**2 * mc2_eV:.4f} eV")
print(f"hyperfine: contact part / (m c^2 alpha^4) = {split_contact / alpha**4:.5f}")
print(f"hyperfine: annihilation part / (m c^2 alpha^4) = {split_annih / alpha**4:.5f}")
print(f"hyperfine splitting, leading order = {hfs * mc2_eV:.4e} eV")
print(f"p-Ps width hbar*Gamma_p = {width_para * mc2_eV:.4e} eV")
print(f"p-Ps decay rate = {width_para * rate_unit:.4e} 1/s")
print(f"o-Ps decay rate, leading order = {rate_ortho * rate_unit:.4e} 1/s")
print(f"sum tau^2 = {sum_tau:.5f}, sum S_ij^2 = {sum_S:.5f}")
print(f"E1/M1 weight = {weight_E1:.5f} (J=0: {weight_J0:.5f}, J=2: {weight_J2:.5f})")
print(f"soft coefficient, three-photon Dirac, x=0.001: {soft_coeff:.6f}")
print(f"soft coefficient, E1 + M1 with a_e=a_m=1: {matched_coeff:.6f}")
print(f"Ore-Powell integral = {total_integral:.5f}, pi^2-9 = {np.pi**2 - 9:.5f}")
print(f"largest a_e error against radial equation = {radial_error:.1e}")
print(f"a_e/(E/(m c^2 alpha^2)) at low energy = {low_slope:.5f}")
print(f"(1-a_e)*beta at beta=1000: {high_slope:.5f}")
print("E/(mc2 alpha^2) | E (eV) | a_e | |a_m|^2 | ratio to linear law | dGamma/dE (1/s/eV)")
for y in [0.003, 0.01, 0.03, 0.1, 0.25, 0.5, 1.0, 3.0, 10.0]:
    w = y * alpha**2
    print(f"{y:6.3f} | {w * mc2_eV:9.4f} | {a_e(w):.5f} | {a_m_sq(w):.5f} | "
          f"{0.3 * bracket(w):.5f} | {spectrum(w) * rate_unit / mc2_eV:.4e}")
print("E/hyperfine | E (eV) | |a_m|^2 | (7/3) a_e^2 | dGamma/dE (1/s/eV)")
for z in [0.1, 0.5, 1.0, 2.0, 10.0]:
    w = z * hfs
    print(f"{z:5.1f} | {w * mc2_eV:.4e} | {a_m_sq(w):.5e} | {7 / 3 * a_e(w)**2:.3e} | "
          f"{spectrum(w) * rate_unit / mc2_eV:.4e}")
print(f"power of E in the spectrum far below the peak = {power:.4f}")
print(f"M1 line rate, golden rule = {line_rate * rate_unit:.4e} 1/s")
print(f"peak area within 40 widths = {peak_area * rate_unit:.4e} 1/s")
print(f"half-window of that area = {half * mc2_eV:.4e} eV")
print(f"M1 line rate / o-Ps decay rate = {line_rate / rate_ortho:.3e}")
print(f"energy where E1 equals M1 = {w_equal * mc2_eV:.3f} eV")
print(f"the same in units m c^2 alpha^2 = {w_equal / alpha**2:.4f}")
print(f"decay fraction, photon from 1 eV to m c^2 alpha^2 = {frac_full:.4e}")
print(f"same fraction from the linear law = {frac_linear:.4e}")
print(f"ratio of the two fractions = {frac_full / frac_linear:.4f}")
print("tests ok")
```

Output:

```
alpha = 0.007297353
m c^2 = 510998.95 eV
m c^2 alpha^2 = 27.2114 eV
hyperfine: contact part / (m c^2 alpha^4) = 0.33333
hyperfine: annihilation part / (m c^2 alpha^4) = 0.25000
hyperfine splitting, leading order = 8.4528e-04 eV
p-Ps width hbar*Gamma_p = 5.2871e-06 eV
p-Ps decay rate = 8.0325e+09 1/s
o-Ps decay rate, leading order = 7.2112e+06 1/s
sum tau^2 = 2.00000, sum S_ij^2 = 14.00000
E1/M1 weight = 2.33333 (J=0: 1.00000, J=2: 1.33333)
soft coefficient, three-photon Dirac, x=0.001: 0.353748
soft coefficient, E1 + M1 with a_e=a_m=1: 0.353678
Ore-Powell integral = 0.86960, pi^2-9 = 0.86960
largest a_e error against radial equation = 8.9e-16
a_e/(E/(m c^2 alpha^2)) at low energy = 1.99993
(1-a_e)*beta at beta=1000: 1.33252
E/(mc2 alpha^2) | E (eV) | a_e | |a_m|^2 | ratio to linear law | dGamma/dE (1/s/eV)
 0.003 |    0.0816 | 0.00593 | 1.02104 | 0.30634 | 3.9708e-06
 0.010 |    0.2721 | 0.01930 | 1.00624 | 0.30213 | 1.3055e-05
 0.030 |    0.8163 | 0.05416 | 1.00207 | 0.30268 | 3.9234e-05
 0.100 |    2.7211 | 0.14847 | 1.00062 | 0.31562 | 1.3637e-04
 0.250 |    6.8028 | 0.27441 | 1.00025 | 0.35279 | 3.8108e-04
 0.500 |   13.6057 | 0.39170 | 1.00012 | 0.40744 | 8.8023e-04
 1.000 |   27.2114 | 0.51183 | 1.00006 | 0.48340 | 2.0887e-03
 3.000 |   81.6342 | 0.67839 | 1.00002 | 0.62216 | 8.0647e-03
10.000 |  272.1139 | 0.80885 | 1.00001 | 0.75797 | 3.2750e-02
E/hyperfine | E (eV) | |a_m|^2 | (7/3) a_e^2 | dGamma/dE (1/s/eV)
  0.1 | 8.4528e-05 | 1.23455e-02 | 9.006e-11 | 4.9710e-11
  0.5 | 4.2264e-04 | 9.99961e-01 | 2.251e-09 | 2.0132e-08
  1.0 | 8.4528e-04 | 1.02241e+05 | 9.004e-09 | 4.1168e-03
  2.0 | 1.6906e-03 | 3.99996e+00 | 3.601e-08 | 3.2212e-07
 10.0 | 8.4528e-03 | 1.23457e+00 | 8.986e-07 | 4.9711e-07
power of E in the spectrum far below the peak = 3.0029
M1 line rate, golden rule = 3.4190e-08 1/s
peak area within 40 widths = 3.3968e-08 1/s
half-window of that area = 2.1148e-04 eV
M1 line rate / o-Ps decay rate = 4.741e-15
energy where E1 equals M1 = 68.484 eV
the same in units m c^2 alpha^2 = 2.5167
decay fraction, photon from 1 eV to m c^2 alpha^2 = 3.5204e-09
same fraction from the linear law = 8.1413e-09
ratio of the two fractions = 0.4324
tests ok
```
